\section*{Coulomb Subtraction and Converged Gain Spectra from the Screened Semiconductor Bloch Equations}

\section{Definitions and the equation to be solved}

Consider a bulk direct-gap semiconductor with one electron band and one hole band, both isotropic and parabolic. Energies are in exciton Rydbergs $\mathrm{Ry}^*$, lengths in exciton Bohr radii $a^*$, and $\hbar=1$. With reduced mass $m_r$, $\hbar^2/2m_r=1$ and $e^2/4\pi\epsilon_0\epsilon_r=2$. An electron-hole pair then has kinetic energy $k^2$, and the statically screened interaction is
\begin{equation}
V(q)=\frac{8\pi}{q^2+\kappa^2},\qquad V(r)=\frac{2e^{-\kappa r}}{r}.
\end{equation}
Sums over $\mathbf k$ mean $\int d^3k/(2\pi)^3$ for one spin. Fields vary as $e^{-i\omega t}$, and $w$ is the photon energy minus the unexcited gap.

For each $\mathbf k$ the density matrix has elements $\rho_{cc}=f_e$, $\rho_{vv}=1-f_h$ and $\rho_{cv}=p$. In mean field the Hamiltonian has pair energy $e_k$ on the diagonal and $-\Omega_k$ off it. The exchange part of the off-diagonal element is $-\sum V\rho_{cv}$, so $\Omega_k=F+\sum_{k'}V_{k-k'}p_{k'}$, where $F$ is dipole times field. From $i\partial_t\rho=[H,\rho]$,
\begin{align}
i\partial_t p_k&=e_kp_k-\Omega_k(1-f_h)+f_e\Omega_k-i\gamma p_k\nonumber\\
&=(e_k-i\gamma)p_k-N_k\Omega_k,\qquad N_k=1-f_e-f_h,\\
i\partial_t f_e&=-\Omega_kp_k^*+\Omega_k^*p_k
\ \Rightarrow\ \partial_tf_e=2\,\mathrm{Im}(\Omega_k^*p_k),
\end{align}
and likewise for $f_h$. The constant dephasing $\gamma$ has been added by hand.

A weak probe produces $p$ of first order in $F$ and changes $f$ in second order. To first order $N_k$ and $e_k$ are therefore fixed. With $p_k=F\chi_ke^{-iwt}$,
\begin{equation}
(e_k-w-i\gamma)\chi_k-N_k\sum_{k'}V_{k-k'}\chi_{k'}=N_k. \label{lin}
\end{equation}

The exchange energy of the conduction band is $-\sum V f_e$. That of the valence band is $-\sum V(1-f_h)$, from which the filled-band value with the unscreened interaction $V^0$, already contained in the gap, must be removed. The difference of the two bands is
\begin{equation}
e_k=k^2+\sum_q(V_q-V^0_q)-\sum_{k'}V_{k-k'}(f_e+f_h)_{k'} .
\end{equation}
The middle term, the Coulomb-hole shift, is
\begin{equation}
\frac4\pi\int_0^\infty\!dq\left[\frac{q^2}{q^2+\kappa^2}-1\right]
=-\frac{4\kappa^2}{\pi}\,\frac{\pi}{2\kappa}=-2\kappa .
\end{equation}

For $\kappa$, let a slowly varying potential change the carrier density through $S=\partial n_e/\partial\mu_e+\partial n_h/\partial\mu_h$. Self-consistency gives $V=V^0-V^0SV$, so $V=V^0/(1+SV^0)$ and $\kappa^2=8\pi S$. The functions $f_{e,h}$ are Fermi functions of the free bands, with $\mu_{e,h}$ measured from the renormalized edges. This neglects the $k$ dependence of exchange in the occupations. The long-wavelength $\kappa$ is also used at every $q$, although real carriers screen less well at large $q$; this overestimates the Coulomb-hole shift. In the example below, static Lindhard screening would give about $-30$ instead of $-38$ meV and move the gain peak up by about 8 meV, with little change in its height.

\section{What goes wrong with the plain quadrature}

For an isotropic $p$ the angle $u=\cos\theta$ can be integrated first:
\begin{align}
\sum_{k'}V_{k-k'}p_{k'}&=\frac{1}{4\pi^2}\int_0^\infty\!dk'\,k'^2p(k')\int_{-1}^{1}\frac{8\pi\,du}{k^2+k'^2+\kappa^2-2kk'u}\nonumber\\
&=\int_0^\infty\!dk'\,K(k,k')\,p(k'),\\
K(k,k')&=\frac{k'}{\pi k}\ln\frac{(k+k')^2+\kappa^2}{(k-k')^2+\kappa^2}. \label{K}
\end{align}
At $\kappa=0$ this has an integrable logarithmic singularity at $k'=k$. At $\kappa>0$ there is no singularity, but a logarithmic peak whose tip is rounded over a distance of about $\kappa$.

The plain rule replaces the integral by $\sum_jw_jK_{ij}p_j$, omitting $j=i$ when $\kappa=0$. Its error follows from Poisson summation on nodes of local spacing $\Delta$. Near the peak, $K\simeq-\pi^{-1}\ln(x^2+\kappa^2)$ plus a smooth part, with $x=k'-k$. The Fourier transform of $-2\kappa/(x^2+\kappa^2)$ at wave number $2\pi m/\Delta$ is $-2\pi e^{-2\pi\kappa|m|/\Delta}$. Integrating over $\kappa$, that of $-\ln(x^2+\kappa^2)$ is $(\Delta/|m|)e^{-2\pi\kappa|m|/\Delta}$ for $m\neq0$. A sum on nodes differs from the integral by the terms $m\ne0$, so
\begin{equation}
\text{sum}-\text{integral}\simeq\frac{2\Delta}{\pi}\sum_{m\ge1}\frac{e^{-2\pi\kappa m/\Delta}}{m}
=-\frac{2\Delta}{\pi}\ln\!\left(1-e^{-2\pi\kappa/\Delta}\right), \label{plain}
\end{equation}
multiplied by $p(k)$. Two regimes follow.

If $\kappa\gg\Delta$ wherever $p$ is appreciable, this error is exponentially small there and the plain rule is adequate. On a grid whose spacing grows with $k$, the condition fails at large $k$, and a small remainder that falls as a power of $\Delta$ is left. If $\kappa\ll\Delta$, it is $(2\Delta/\pi)\ln(\Delta/2\pi\kappa)$, which grows without limit as $\kappa\to0$. Omitting the diagonal term $(2\Delta/\pi)\ln(2k/\kappa)$ removes this divergence and leaves
\begin{equation}
\frac{2\Delta}{\pi}\left[\ln\frac{\Delta}{2\pi\kappa}-\ln\frac{2k}{\kappa}\right]
=-\frac{2\Delta}{\pi}\ln\frac{4\pi k}{\Delta}.
\end{equation}
The attraction is now too weak, and the error falls more slowly than $\Delta$. For the 1s level at $\kappa=0$, whose value is $-1$, the plain rule with 24, 48 and 96 nodes errs by $0.49$, $0.31$ and $0.19\,\mathrm{Ry}^*$. The observed order is $0.70$.

\section{A subtraction valid for every screening}

The cure is to make the integrand vanish at $k'=k$. Choose a function $g(k,k')$ with $g(k,k)=1$ and write
\begin{equation}
\int\!dk'\,K\,p(k')=\int\!dk'\,K\,[p(k')-g(k,k')p(k)]+G(k)p(k),
\end{equation}
where $G=\int dk'\,K g$. This is an identity; it is useful if $G$ is known in closed form for all $\kappa$. Take
\begin{equation}
g(k,k')=\left(\frac{k^2+c^2}{k'^2+c^2}\right)^2 .
\end{equation}
Then $G$ is a convolution, hence a product in real space. The function $1/(k'^2+c^2)$ transforms to $e^{-cr}/4\pi r$. Differentiating both with respect to $c$ gives $-2c/(k'^2+c^2)^2\to-e^{-cr}/4\pi$, so $1/(k'^2+c^2)^2\to e^{-cr}/8\pi c$. Multiplication by the interaction gives
\begin{equation}
\frac{2e^{-\kappa r}}{r}\,\frac{e^{-cr}}{8\pi c}=\frac1c\,\frac{e^{-(c+\kappa)r}}{4\pi r}
\ \longrightarrow\ \frac{1}{c\,[k^2+(c+\kappa)^2]},
\end{equation}
and therefore
\begin{equation}
G(k)=\frac{(k^2+c^2)^2}{c\,[k^2+(c+\kappa)^2]} .
\end{equation}
On the nodes the interaction becomes a matrix $C$ with
\begin{equation}
C_{ij}=w_jK_{ij}\ (j\neq i),\qquad C_{ii}=G(k_i)-\sum_{j\neq i}w_jK_{ij}g_{ij}. \label{C}
\end{equation}
The singular value $K_{ii}$ never appears, because its factor $p_i-g_{ii}p_i$ is zero.

The remaining error can be estimated from the expansion $p(k')-gp(k)=ax+bx^2+\dots$. On locally uniform nodes the product $x\ln|x|$ is odd and cancels between the two sides. The next product, $x^2\ln|x|$, scales as $\Delta^2$, and summing with weight $\Delta$ leaves an error of order $\Delta^3$. The 1s errors with 24, 48 and 96 nodes are $1.3\times10^{-4}$, $1.7\times10^{-5}$ and $2.1\times10^{-6}\,\mathrm{Ry}^*$, an observed order of $2.97$.

The value of $c$ matters for an honest test. With $\kappa=0$ and $c=1$, the function $\varphi=1/(k^2+1)^2$ gives $\sum V\varphi=1/(k^2+1)$, so
\begin{equation}
k^2\varphi-\sum V\varphi=\frac{k^2-(k^2+1)}{(k^2+1)^2}=-\varphi .
\end{equation}
This is the 1s state, and the subtraction then reproduces it by construction on any grid. The errors above were obtained with $c=1.5$, for which the 2s level with 96 nodes errs by $1.5\times10^{-5}\,\mathrm{Ry}^*$.

The nearly singular case behaves in the same way. At $\kappa=0.001/a^*$ and 48 nodes, relative to a 192-node subtracted result, the 1s errors are $1.7\times10^{-5}$ with subtraction and $0.25\,\mathrm{Ry}^*$ without. At $\kappa=0.5/a^*$ the level is $-0.2962\,\mathrm{Ry}^*$, both in momentum space and from finite differences in real space.

\section{Nodes and the linear solve}

Gauss-Legendre nodes $x_j\in(-1,1)$ are mapped to the half-line by
\begin{equation}
k=s\,\frac{1+x}{1-x},\qquad \frac{dk}{dx}=\frac{2s}{(1-x)^2},
\end{equation}
and $c=s$ is used. No cutoff is needed. Away from the ends the nodes are nearly uniform in $\theta=\arccos x$, with spacing $\pi/n$ for $n$ nodes. Since $1-x=2s/(k+s)$ and $\sin\theta=2\sqrt{ks}/(k+s)$, the spacing in $k$ is
\begin{equation}
\Delta(k)\simeq\frac{\pi}{n}\,\frac{(k+s)^2}{2s}\,\frac{2\sqrt{ks}}{k+s}
=\frac{\pi}{n}(k+s)\sqrt{\frac ks}. \label{spacing}
\end{equation}

Dividing \eqref{lin} by $e_k-w-i\gamma$ gives the system to be solved at each photon energy,
\begin{equation}
(1-\chi^0C)\chi=\chi^0,\qquad \chi^0_k=\frac{N_k}{e_k-w-i\gamma}, \label{sys}
\end{equation}
with $\chi^0$ a diagonal matrix on the left. This form keeps the rows with very large $k^2$ well scaled. The same $C$ supplies the exchange energy in $e_k$.

The macroscopic polarization contains two spins, so the susceptibility is $(2d^2/\epsilon_0)\sum_k\chi_k$. The absorption coefficient is $\omega/(n_rc_0)$ times its imaginary part, with $n_r$ the refractive index and $c_0$ the speed of light. Gain is its negative:
\begin{equation}
g_{\rm opt}=-\frac{\omega}{n_rc_0}\frac{2d^2}{\epsilon_0}\,\frac{1}{a^{*3}\mathrm{Ry}^*}\,\mathrm{Im}\sum_k\chi_k,
\quad d^2=\frac{e^2\hbar^2E_P}{6m_0E_g^2}. \label{gain}
\end{equation}
In this formula $\omega$, $d$, $a^*$ and $\mathrm{Ry}^*$ carry SI units. The dipole is $d=e\hbar|P|/(m_0E_g)$, with the direction-averaged squared momentum element $|P|^2=m_0E_P/6$. It is held constant across the spectrum.

\section{The unexcited limit}

With empty bands, $N_k=1$ and $\kappa=0$, \eqref{lin} says that $\chi$ is the resolvent of the hydrogen problem acting on a constant in $k$. A constant in $k$ is a delta function at $r=0$. Hence $\sum_k\chi_k=\langle0|(H-w-i\gamma)^{-1}|0\rangle$. With a constant dipole the real part of this sum grows with the upper limit of $k$, so here and below the complex sums are understood with a large cutoff. The imaginary part converges, and only it is used. Inserting the hydrogen states, with $|\varphi_n(0)|^2=1/\pi n^3$, and the free density of states $\sqrt E/4\pi^2$ times the Sommerfeld factor $(2\pi/\sqrt E)/(1-e^{-2\pi/\sqrt E})$, gives the broadened Elliott spectrum
\begin{equation}
\mathrm{Im}\sum_k\chi_k=\sum_{n\ge1}\frac{L(-1/n^2)}{\pi n^3}
+\int_0^\infty\!\frac{dE}{2\pi}\frac{L(E)}{1-e^{-2\pi/\sqrt E}},
\end{equation}
where $L(E)=\gamma/[(E-w)^2+\gamma^2]$. With $\gamma=0.3$, 240 nodes and $w=-1,-0.3,0.5,2$, the grid solution agrees with this sum to a relative $7\times10^{-7}$. At this broadening one quadrature handles bound states and continuum together; a smaller $\gamma$ requires more nodes in the continuum.

\section{What the Coulomb term does to gain}

Let $u_k=1+\sum_{k'}V_{k-k'}\chi_{k'}$ be the factor by which interactions change the driving field, so that $\chi_k=\chi^0_ku_k$. Multiply by $u_k^*$ and sum:
\begin{equation}
\sum_k\chi_k+\sum_{kk'}\chi^*_{k'}V_{k-k'}\chi_k=\sum_k\chi^0_k|u_k|^2 .
\end{equation}
The double sum is real because $V$ is real and symmetric. Taking imaginary parts,
\begin{equation}
\mathrm{Im}\sum_k\chi_k=\sum_k|u_k|^2\,\mathrm{Im}\,\chi^0_k . \label{identity}
\end{equation}
In this model the interaction reweights each pair state by a positive factor. It does not change the sign of any contribution.

The zero of gain follows from the occupations. The condition $N_k=0$ means $f_e=1-f_h$, so $\varepsilon_e-\mu_e=-(\varepsilon_h-\mu_h)$, where $\varepsilon_{e,h}$ are the free band energies. Since $\varepsilon_e+\varepsilon_h=k^2$, this happens at
\begin{equation}
k_0^2=\mu_e+\mu_h .
\end{equation}
Set $w=e(k_0)$ and let $\gamma\to0$. If $e_k$ rises monotonically, $N_k/(e_k-w)$ is finite everywhere, numerator and denominator vanishing together. Then \eqref{sys} is a real equation. Unless $1-\chi^0C$ is singular, its solution is real and gain vanishes. In the limit $\gamma\to0$ the Coulomb vertex, the sum $\sum V\chi$, therefore leaves the transparency energy where it was. At finite $\gamma$ it can shift the zero slightly.

At this energy $N_k/(e_k-w)$ is also non-negative for all $k$. If the series in powers of $\chi^0V$ converges, all its terms are non-negative and $u_k\ge1$: the field is enhanced. Farther inside the gain region the signs are mixed, and the size of the effect has to be computed.

\section{A gain layer near 1.55 \texorpdfstring{$\mu$m}{um}}

The example is in the regime of a bulk InGaAsP layer. The parameters are rough typical values: $E_g=0.80$ eV, electron and hole masses $0.045$ and $0.45\,m_0$, $\epsilon_r=13.5$, $n_r=3.5$, $E_P=25$ eV, density $2\times10^{18}\,\mathrm{cm^{-3}}$, 300 K and a dephasing time of 100 fs.

The reduced mass is $0.045\times0.45/0.495=0.0409\,m_0$. Scaling hydrogen by $m_r/\epsilon_r^2$ and $\epsilon_r/m_r$ gives $\mathrm{Ry}^*=3.05$ meV and $a^*=17.5$ nm. The dephasing energy is $\hbar/T_2=6.58$ meV $=2.16\,\mathrm{Ry}^*$.

The density fixes the chemical potentials through $n=\pi^{-2}\int k^2f\,dk$, giving $\mu_e=124$ and $\mu_h=-32$ meV. The screening is $\kappa=6.17/a^*$. In empty bands the interaction $2e^{-\kappa r}/r$ loses its last bound state at $\kappa=1.19/a^*$, which this screening model reaches at $4.6\times10^{16}\,\mathrm{cm^{-3}}$. At the working density there is no bound exciton of this kind. The excitonic gain spectrum is that of an electron-hole plasma reshaped by $u_k$.

The Coulomb hole lowers the gap by $2\times6.172\times3.054=37.7$ meV and exchange at $k=0$ by $9.4$ meV. The edge moves to $0.753$ eV. Selected gains, in $\mathrm{cm^{-1}}$, are:
\begin{center}
\begin{tabular}{ccc}
photon energy (eV) & with $\sum V\chi$ & without\\
0.738 & $-150$ & $-125$\\
0.768 & 233 & 165\\
0.799 & 412 & 279\\
0.829 & 41 & 2\\
0.845 & $-493$ & $-361$
\end{tabular}
\end{center}
The peak is $414\,\mathrm{cm^{-1}}$ at $0.796$ eV, or 1558 nm. Without the vertex, but with the same renormalized energies, it is $284\,\mathrm{cm^{-1}}$. The ratio is $1.46$: a substantial Coulomb enhancement survives the loss of the bound state.

The transparency rule gives $0.800-0.047+0.092+0.002=0.847$ eV, where the last term is the change of exchange between $k=0$ and $k_0$. The computed zero lies $15.9$ meV lower, and $7.1$ meV lower when $\gamma$ is halved, consistent with a shift that vanishes with $\gamma$. The absorption at $0.738$ eV, below the edge, has the same source. By \eqref{identity} each state with $N_k>0$ contributes a positive Lorentzian tail, weighted by $|u_k|^2$, to absorption at all photon energies, however far away. These tails belong to the constant-dephasing assumption.

\section{Convergence where gain is present}

The deviations below are the largest among photon energies spaced $1\,\mathrm{Ry}^*$ apart within the gain region, relative to the peak, from a 400-node subtracted reference; all use $s=8$. The error oscillates with photon energy, so between these samples it can be somewhat larger.
\begin{center}
\begin{tabular}{ccc}
nodes & subtracted & plain\\
50 & $0.35$ & $0.35$\\
100 & $0.037$ & $0.037$\\
200 & $4.2\times10^{-4}$ & $4.2\times10^{-4}$
\end{tabular}
\end{center}
Here the subtraction brings no visible benefit. Equation \eqref{plain} explains why: near the peak, $k\simeq3.7$, and \eqref{spacing} gives $\Delta\simeq0.5$ at 50 nodes, so $e^{-2\pi\kappa/\Delta}$ is negligible. The subtraction earns its place by allowing one code to run from the unexcited crystal to the inverted one.

The limit is set instead by the resonance in $\chi^0$. Since $de/dk\simeq2k$, its half-width in $k$ is $b=\gamma/2k$. By the same Poisson argument, a Lorentzian sampled at spacing $\Delta$ has a relative error up to about $2e^{-2\pi b/\Delta}$. At the peak $b\simeq0.29$, and this is $0.05$ for 50 nodes. Near the computed transparency, $k\simeq5$, the resonance is narrower and the spacing wider, and the estimate is about $0.25$. These figures refer to the resonant term alone. The error relative to the net gain can be larger, because absorption tails cancel part of the gain. The exponent is proportional to $n\gamma$. Halving $\gamma$ at 100 nodes accordingly raises the deviation from $0.037$ to $0.20$ of the respective peak on the same samples, and to about $0.25$ between them. The design rule, for $\kappa\gtrsim\Delta$, is to choose $n$ so that $\Delta$ is well below $2\pi\gamma/2k$ at the largest $k$ of interest.

Agreement between grids would not reveal a wrong kernel. Of the three further checks below, the second addresses that. The first tests the mapping, and the third tests the linearization with the same Coulomb matrix:
\begin{itemize}
\item Changing the mapping scale from 8 to 12 at 400 nodes moves the gain by $4\times10^{-7}$ of the peak.
\item The sums $\sum V\chi$ and $\sum Vf$ were recomputed as integrals over $\mathbf q=\mathbf k'-\mathbf k$. There the volume element $q^2$ cancels the singularity, and \eqref{K} is not used. At $k$ near $0.7$, 3 and 6, $\chi_k$ rebuilt from \eqref{lin} with the recomputed sum, and $\sum Vf$ itself, differ from their grid values by at most a relative $6\times10^{-7}$.
\item The nonlinear equations for $p$ and $f$ were propagated in time after a pulse of peak $F=10^{-3}\,\mathrm{Ry}^*$, on a 120-node grid cut at $k=20$. The imaginary response at the gain peak and $5\,\mathrm{Ry}^*$ below it agrees with the linear solve on the same nodes to $1.3\times10^{-6}$.
\end{itemize}

\section{How far the number can be trusted}

Numerical convergence to $10^{-3}$ says nothing about the model at that level. The peak gain rests on several assumptions, whose effects differ in size.

One is dephasing: at $\gamma/2$, with all else fixed, the peak is $627$ instead of $414\,\mathrm{cm^{-1}}$. A constant $\gamma$ ignores any dependence of dephasing on energy and density, and the Lorentzian tails are part of that assumption. Real layers also have light holes. With mass $0.06\,m_0$, the same dipole and fixed chemical potentials, their interaction-free peak gain is $0.28$ of the heavy-hole one, while their density of states is only $0.05$ of it. At fixed density the added states would lower $\mu_h$, so the total gain would rise by less than this ratio suggests. Nonparabolicity lowers the electron energy $\varepsilon_e=84$ meV at $k_0$ by about 8 meV to leading order in $\varepsilon_e/E_g$, from the two-band estimate $(1-m_e/m_0)^2\varepsilon_e^2/E_g$. This is not the size of its effect on gain. At fixed density the same dispersion lowers $\mu_e$ by about 18 meV. If the constant dipole and constant $\gamma$ are kept at all $k$, the flatter band also enlarges the absorption tails enough to remove the interaction-free gain altogether. The tail background thus comes partly from wave numbers where neither the parabolic bands nor the constant dipole hold. The plasmon energy, 71 meV, is comparable with the carrier energies involved, so static screening is an approximation without a clear small parameter here.

Temperature matters as much. At 350 K, with density, unexcited gap and dephasing held fixed, the peak falls to $169\,\mathrm{cm^{-1}}$. That is a loss of more than half, but its size depends on the tail background: at $\gamma/2$ the peak falls from $627$ to about $360\,\mathrm{cm^{-1}}$, and for still smaller $\gamma$ the loss is closer to a third. In a real amplifier the gap, the dephasing and the carrier density also change with temperature.

\section*{Numbers as computed}
\begin{verbatim}
Inputs: gap 0.8 eV, m_e 0.045, m_h 0.45, m_lh 0.06 (free-electron masses)
Inputs: permittivity 13.5, index 3.5, Kane energy 25.0 eV
Inputs: density 2.0e+18 cm^-3, T 300.0 K, dephasing time 100.0 fs
Reduced mass 0.04091 m0; Ry* = 3.054 meV; a* = 17.46 nm
Thermal energy 8.465 Ry*; gamma 2.155 Ry* = 6.58 meV
Density times a*^3: 10.651
mu_e 124.03 meV, mu_h -32.02 meV from their band edges
Screening kappa 6.172 /a*; bound state lost at 1.1906 /a*
Density where the bound exciton disappears (300 K): 4.64e+16 cm^-3
1s error, kappa=0, 24 nodes: subtracted 1.31e-04, plain 4.91e-01 Ry*
1s error, kappa=0, 48 nodes: subtracted 1.68e-05, plain 3.10e-01 Ry*
1s error, kappa=0, 96 nodes: subtracted 2.13e-06, plain 1.86e-01 Ry*
Observed order 24->96 nodes: subtracted 2.97, plain 0.70
2s error, kappa=0, 96 nodes: 1.47e-05 Ry*
kappa=0.001/a*, 48 nodes: subtracted 1.66e-05, plain 2.51e-01 Ry*
Level at kappa=0.5/a*: momentum -0.29623, real space -0.29621 Ry*
Largest relative error against Elliott spectrum: 7.21e-07
Largest relative error of operator against 3D integral: 6.31e-07
Largest relative difference, time propagation vs linear solve: 1.26e-06
Gap shift: Coulomb hole -37.70 meV, exchange -9.37 meV, total -47.07 meV
Gain deviation, 50 nodes: subtracted 3.51e-01, plain 3.51e-01 of peak
Gain deviation, 100 nodes: subtracted 3.65e-02, plain 3.65e-02 of peak
Gain deviation, 200 nodes: subtracted 4.15e-04, plain 4.19e-04 of peak
Gain deviation, 400 nodes, mapping scale 12 instead of 8: 4.03e-07 of peak
Gain deviation, 100 nodes, half gamma: 1.99e-01 of peak
Photon energy (eV), gain with vertex (cm^-1), without vertex (cm^-1):
  0.7377     -150.1     -124.8
  0.7529      -37.8      -38.4
  0.7682      232.6      164.7
  0.7835      377.9      264.7
  0.7987      412.0      279.3
  0.8140      316.6      201.4
  0.8293       40.6        2.3
  0.8446     -492.8     -360.8
  0.8598    -1366.8     -933.2
  0.8751    -2626.0    -1739.9
Peak gain with vertex: 414.4 cm^-1 at 0.7957 eV = 1558 nm
Peak gain without vertex: 283.9 cm^-1 at 0.7938 eV
Ratio of peak gains, with/without vertex: 1.460
Transparency, zero-dephasing rule: 0.8467 eV
Transparency shift: -15.85 meV at gamma, -7.13 meV at gamma/2
Neglected: light-hole/heavy-hole free peak gain ratio 0.284
Neglected: light-hole/heavy-hole state density ratio 0.049
Neglected: nonparabolic electron shift at transparency 8.0 meV
Neglected in occupations: exchange curvature 1.74 meV
Static screening: plasmon energy 70.7 meV
Peak gain at half gamma: 627.2 cm^-1
Peak gain at 350 K, same density: 169.3 cm^-1
\end{verbatim}
